# Transverse heat conduction through a square array of parallel wires

A block of matrix metal carries a regular array of parallel wires, and heat flows across the wires. The effective conductivity follows from the conductivities of the two metals and the area fraction of the wires. The derivation expands the temperature around one wire in multipoles, uses the periodicity of the array to link these multipoles, and solves the resulting equations order by order.

## 1. Premises and conventions

1. The wires are long, parallel, circular cylinders with centres on a square lattice. Nothing varies along the wires, so the problem is two-dimensional.
2. Both metals obey Fourier's law, $\mathbf q=-k\nabla T$, with constant isotropic conductivities: $k_p$ in the wires and $k_m$ in the matrix, both positive.
3. The state is steady and there are no heat sources, so $\nabla^2T=0$ in each metal.
4. Temperature and normal heat flux are continuous at the interfaces. There is no interface resistance.
5. The wires do not touch.

Lengths are measured in units of the lattice pitch. The wire radius is then a pure number $R<1/2$, a unit cell has area 1, and the area fraction of the wires is

$$f=\pi R^2 .$$

The origin lies at the centre of a wire, and the axes run along the lattice directions. A mean temperature gradient $G$ is imposed along $x$:

$$T(x+1,y)-T(x,y)=G,\qquad T(x,y+1)=T(x,y).$$

The effective conductivity $k$ is defined by $\bar q_x=-kG$, where $\bar q_x$ is the mean heat flux along $x$. The contrast parameter is

$$\beta=\frac{k_p-k_m}{k_p+k_m},\qquad |\beta|<1 .$$

**Symmetry.** The solution is unique up to a constant. The difference $u$ of two solutions is periodic, and multiplying its heat equation by $u$ and integrating over a cell gives $\int k|\nabla u|^2\,dA=0$, so $u$ is constant. We fix the constant by $T(0,0)=0$. Since $-T(-x,y)$ and $T(x,-y)$ satisfy the same conditions as $T(x,y)$, the temperature is odd in $x$ and even in $y$.

## 2. One wire: the interface conditions

In polar coordinates, the ring $R<r<1-R$ around the origin contains matrix alone. There the general solution with the required symmetry is

$$T=\sum_{n=1,3,5,\dots}\left(A_nr^n+B_nr^{-n}\right)\cos n\theta .$$

Evenness in $y$ removes the sines. Oddness in $x$ removes even $n$, the constant and the logarithm, because $\cos n(\pi-\theta)=(-1)^n\cos n\theta$. Inside the wire the temperature is finite at $r=0$, so $T=\sum C_nr^n\cos n\theta$.

Continuity of temperature and of normal flux at $r=R$ gives, for each $n$,

$$A_n+B_nR^{-2n}=C_n,\qquad k_m\left(A_n-B_nR^{-2n}\right)=k_pC_n .$$

Eliminating $C_n$ gives $(k_p+k_m)B_nR^{-2n}=-(k_p-k_m)A_n$, hence

$$B_n=-\beta R^{2n}A_n. \tag{1}$$

The $A_n$ describe the field that acts on the wire, and the $B_n$ describe its response. A second relation between them comes from the lattice.

## 3. A periodic field built from multipoles

Let $z=x+iy$ and write $T=\mathrm{Re}\,w(z)$. In the ring,

$$w(z)=\sum_{n\ \mathrm{odd}}\left(A_nz^n+B_nz^{-n}\right).$$

The derivative $w'=\partial_xT-i\,\partial_yT$ is analytic in the matrix and has periods $1$ and $i$, because the temperature gradient has them.

### Lattice functions

Let $\omega=m+in$ run over the lattice points, with a prime on a sum meaning that $\omega=0$ is left out. The Weierstrass functions of this lattice are

$$Z(z)=\frac1z+{\sum_\omega}'\left[\frac1{z-\omega}+\frac1\omega+\frac z{\omega^2}\right],$$

$$P(z)=-Z'(z)=\frac1{z^2}+{\sum_\omega}'\left[\frac1{(z-\omega)^2}-\frac1{\omega^2}\right].$$

These sums converge absolutely, and $P$ has periods $1$ and $i$. Expanding $1/(z-\omega)$ in powers of $z/\omega$ gives, near the origin,

$$Z(z)=\frac1z-S_4z^3-S_8z^7-S_{12}z^{11}-\dots,\qquad S_s={\sum_\omega}'\omega^{-s}\quad(s\ge4).$$

Odd $s$ drop out because $-\omega$ is also a lattice point. A quarter turn maps the lattice onto itself, so $S_s=i^{-s}S_s$, and $S_s$ vanishes unless $s$ is a multiple of 4.

### The jump of Z across a cell

Since $Z'$ is periodic, $Z(z+1)-Z(z)=\eta$ is a constant. Replacing $\omega$ by $i\omega$ in the definition gives $Z(iz)=-iZ(z)$, so $Z(z+i)-Z(z)=-i\eta$.

Now integrate $Z$ anticlockwise around the unit cell centred on the origin. The pole $1/z$ gives $2\pi i$. The bottom and top edges together give $-(-i\eta)=i\eta$, and the right and left edges give $i\eta$. Therefore $2i\eta=2\pi i$ and

$$Z(z+1)-Z(z)=\pi,\qquad Z(z+i)-Z(z)=-i\pi. \tag{2}$$

### The field in the whole matrix

Consider the function

$$F(z)=-\sum_{n\ \mathrm{odd}}\frac{B_n}{(n-1)!}P^{(n-1)}(z).$$

It is periodic, and near the origin its singular part is $-\sum nB_nz^{-n-1}$, the same as that of $w'$. The series converges throughout the matrix: the $A_n$ series converges for $r<1-R$, so by (1) the $B_n$ fall off faster than $R^n$ in the geometric sense.

The difference $w'-F$ thus continues analytically into every wire disc. It is analytic in the whole plane and periodic in two directions, hence bounded, and by Liouville's theorem it is a constant $E$. Integration gives

$$w(z)=Ez+\sum_{n\ \mathrm{odd}}\frac{B_n}{(n-1)!}Z^{(n-1)}(z). \tag{3}$$

The integration constant is zero because the expansion of $w$ in the ring has no constant term. All $A_n$, $B_n$ and $S_s$ are real, so $E$ is real.

## 4. The Rayleigh identity

The derivatives of $Z$ are periodic, so only the $n=1$ term of (3) contributes to the jump along $x$. With (2),

$$G=w(z+1)-w(z)=E+\pi B_1,\qquad E=G-\pi B_1. \tag{4}$$

Along $y$ the jump is $i(E-\pi B_1)$. Its real part is zero, as the periodicity of $T$ in $y$ demands.

Next compare the coefficient of $z^m$ in (3) with $A_m$. The term $-S_{m+n}z^{m+n-1}$ of $Z$, differentiated $n-1$ times and divided by $(n-1)!$, gives $-\binom{m+n-1}{n-1}S_{m+n}z^m$. If we define

$$S_2=\pi,$$

then (4) fits the same pattern, and for every odd $m$

$$A_m=G\,\delta_{m1}-\sum_{n\ \mathrm{odd}}\binom{m+n-1}{n-1}S_{m+n}B_n. \tag{5}$$

This is the Rayleigh identity. The field acting on one wire is the mean gradient plus the fields of all other wires.

**Why the name $S_2$ fits.** The sum of $\omega^{-2}$ does not converge absolutely, so its value depends on the order of summation. Let us sum first along each row parallel to $x$, then over the rows. In $P(z)$, the row at height $n$ gives $\pi^2/\sin^2[\pi(z-in)]$. Its antiderivative $-\pi\cot[\pi(z-in)]$ has period 1, so it contributes nothing to the integral of $P$ from $z$ to $z+1$ along a line between rows. What remains is minus the row-ordered sum of $\omega^{-2}$. By (2) the same integral equals $-\pi$. The row-ordered sum is therefore $\pi$. The derivation of (5) fixes this value through the imposed gradient and needs no choice of order.

## 5. From the dipole to the effective conductivity

Heat crossing a line $x=\text{const}$ over one period in $y$ is the same for every $x$, because the fluxes through the top and bottom of the cell cancel. We can therefore evaluate it on the face $x=1/2$, which lies in the matrix.

Write $w=T+i\psi$. The Cauchy–Riemann equations give $\partial_xT=\partial_y\psi$, so

$$\int_{-1/2}^{1/2}\partial_xT\,dy=\mathrm{Im}\left[w(z+i)-w(z)\right]=E-\pi B_1=G-2\pi B_1 .$$

The face has length 1, so $\bar q_x=-k_m(G-2\pi B_1)$ and

$$\frac k{k_m}=1-\frac{2\pi B_1}G. \tag{6}$$

Higher multipoles do not appear in (6), but they affect $B_1$ through (5).

## 6. Solving the equations

### Dipoles alone

Keep $B_1$ and set all other $B_n$ to zero. Then (1) and (5) give

$$-\frac{B_1}{\beta R^2}=G-\pi B_1,\qquad B_1=-\frac{\beta R^2G}{1-\beta f}.$$

Inserting this in (6) yields the two-dimensional Maxwell form

$$\frac k{k_m}=1+\frac{2\beta f}{1-\beta f}=\frac{1+\beta f}{1-\beta f}.$$

The term $-\beta f$ in the denominator comes from $S_2=\pi$.

### Adding the next multipole

Now keep $B_1$ and $B_3$. In (5), the binomial factor is 3 for $m=1,n=3$ and 1 for $m=3,n=1$. The coefficient of $B_3$ in the equation for $A_3$ contains $S_6=0$. With (1),

$$-\frac{B_1}{\beta R^2}=G-\pi B_1-3S_4B_3,\qquad -\frac{B_3}{\beta R^6}=-S_4B_1 .$$

The second equation gives $B_3=\beta R^6S_4B_1$. Substitution in the first gives

$$B_1\left(\frac1{\beta R^2}-\pi-3\beta S_4^2R^6\right)=-G .$$

Multiply by $\beta R^2$ and use $R^2=f/\pi$:

$$B_1=-\frac{\beta fG/\pi}{1-\beta f-c_4\beta^2f^4},\qquad c_4=\frac{3S_4^2}{\pi^4}.$$

With (6) the result is

$$\boxed{\;\frac k{k_m}=1+\frac{2\beta f}{1-\beta f-c_4\beta^2f^4-\dots}\;} \tag{7}$$

### The order of the omitted terms

Set $x_n=B_nR^{-n}$. Equations (1) and (5) become

$$\frac{x_m}\beta-\sum_nM_{mn}x_n=-GR\,\delta_{m1},\qquad M_{mn}=\binom{m+n-1}{n-1}S_{m+n}R^{m+n}. \tag{8}$$

Since the binomial factor is at most $2^{m+n-1}$ and the $S_s$ are bounded, the entries are bounded by a constant times $(2R)^{m+n}$. For small enough $R$ we can eliminate all $x_n$ with $n\ge3$ by a convergent series. Each term of that series is a chain of couplings that leaves order 1, passes through higher orders, and returns to order 1.

Each intermediate order $n$ enters two couplings, so a chain carries the power $R^{2+2\sum n}$. The chain $1\to3\to1$ gives $R^8$, which is the $f^4$ term of (7). Order 5 does not couple to order 1, because $S_6=0$. The next chain is $1\to7\to1$, with $R^{16}$. It adds

$$-c_8\beta^2f^8,\qquad c_8=\frac{7S_8^2}{\pi^8},$$

to the denominator. All other chains carry higher powers of $f$. The dots in (7) therefore begin at order $f^8$.

### Two consequences

**In-plane isotropy.** A quarter turn maps the array onto itself, so the conductivity along $y$ equals that along $x$. The mirror symmetry in $y$ forbids a net flux along $y$ when the gradient is along $x$. By linearity, $k$ holds for every direction perpendicular to the wires.

**Exchange of the metals.** Write $\kappa(\beta)=k/k_m$. Without the dots, (7) can be written as

$$\kappa(\beta)=\frac{1+\beta f-c_4\beta^2f^4}{1-\beta f-c_4\beta^2f^4}.$$

Exchanging the two conductivities at fixed geometry turns $\beta$ into $-\beta$, which exchanges numerator and denominator. Hence $\kappa(\beta)\,\kappa(-\beta)=1$.

## 7. The lattice sums as numbers

The sum $S_s$ with $s=4,8,12,\dots$ converges absolutely and can be taken row by row. The row through the origin gives $2\sum_{m\ge1}m^{-s}$. For the others, start from

$$\sum_m\frac1{z+m}=\pi\cot\pi z=-i\pi\left(1+2\sum_{d\ge1}e^{2\pi idz}\right),\qquad \mathrm{Im}\,z>0,$$

where the first sum is taken symmetrically in $m$. Differentiating $s-1$ times, with $i^s=1$, gives

$$\sum_m\frac1{(z+m)^s}=\frac{(2\pi)^s}{(s-1)!}\sum_{d\ge1}d^{s-1}e^{2\pi idz}.$$

Set $z=in$ and sum the geometric series over $n\ge1$. Rows at $n$ and $-n$ contribute equally, so

$$S_s=2\sum_{m\ge1}\frac1{m^s}+\frac{2(2\pi)^s}{(s-1)!}\sum_{d\ge1}\frac{d^{s-1}}{e^{2\pi d}-1}. \tag{9}$$

The values needed here are:

| Quantity | Value |
|---|---|
| $S_4$ | 3.1512 |
| $S_8$ | 4.2558 |
| $c_4=3S_4^2/\pi^4$ | 0.3058 |
| $c_8=7S_8^2/\pi^8$ | 0.0134 |

## 8. Illustration: tungsten wires in copper

Consider a model composite of unidirectional tungsten wires in copper, with a pitch of 100 µm and a wire diameter of 90 µm. The conductivities are assumed parameters of the model: $k_p=$ 170 W/(m K) for the wires and $k_m=$ 400 W/(m K) for the matrix. Heat flows perpendicular to the wires, and premises 1 to 5 apply.

**Step 1: geometry and contrast.** The radius in units of the pitch is $R=$ 0.45, so $f=\pi R^2=$ 0.6362. The contrast is $\beta=$ −0.4035. It is negative because the wires conduct less well than the matrix.

**Step 2: the denominator.** The dipole term is $\beta f=$ −0.2567, and the correction is $c_4\beta^2f^4=$ 0.00816. The denominator of (7) is then 1.2485.

**Step 3: the conductivity.** Formula (7) without the dots gives $k/k_m=$ 0.5888, hence

$k=$ 235.5 W/(m K).

**Step 4: effect of the multipoles.** The Maxwell form gives 236.6 W/(m K), so the $S_4$ term lowers the result by 1.07 W/(m K). Solving (8) with orders 1, 3, 5 and 7 changes the value from step 3 by 0.015 W/(m K), less than a tenth of the shift due to $S_4$. For this model composite, the transverse conductivity is therefore 235.5 W/(m K) at that level of truncation.